# Choosing the clock in rejection-free kinetic Monte Carlo for a drifting vacancy

A strongly biased vacancy on an oxygen lattice drifts at 11.36 per unit of reduced time, and its displacement variance grows at 13.69 per unit time, with lengths in units of half the lattice constant. Replace each random waiting time by its mean, with all rates unchanged, and the simulated velocity is 11.30, almost the same. The variance rate falls to 4.91. A setting that looks like harmless noise reduction has removed nearly two thirds of the variance.

That setting is the clock rule of a kinetic Monte Carlo (KMC) driver, the module that turns migration barriers from electronic-structure calculations into motion over microseconds or longer. Two choices are compared here: an exponentially distributed wait and its mean. This guide derives what each does to the velocity and the variance, and when the difference matters.

## From barriers to rates

The algebra uses atomic units, so the elementary charge is 1, and $T$ denotes the thermal energy. A vacancy of charge $Q>0$ sits in a uniform static field $F$ along $+z$. Without the field, each hop to a neighbour has the rate

$$k_0=\nu e^{-E_m/T},$$

with attempt rate $\nu$ and barrier $E_m$. Suppose that the saddle lies midway along a hop of $z$-displacement $d$. On reaching it, the charge has moved $d/2$ along the field, so the barrier changes by $-QFd/2$, to first order in $F$. Hence

$$k(d)=k_0e^{QFd/2T}.$$

The forward and backward rates have the ratio $e^{QFd/T}$, as detailed balance requires for an energy drop $QFd$.

The hops are assumed to be independent: after each one the vacancy equilibrates at its new site and keeps no memory of its path. The barriers must therefore be well above $T$.

## Why the wait is exponential

Let the hops available from the present site have rates $k_m$ and sum $R=\sum_m k_m$. The probability $S(t)$ that no hop has occurred by time $t$ decreases by $RS\,dt$ in each interval $dt$:

$$\frac{dS}{dt}=-RS,\qquad S(0)=1,\qquad S(t)=e^{-Rt}.$$

Take $U$ uniform on $[0,1)$ and set

$$\Delta t=-\frac{\ln(1-U)}{R}.$$

Then $\Delta t>t$ means $U>1-e^{-Rt}$, which has probability $e^{-Rt}$, as required. The probability that the first hop falls in $dt$ and is of kind $m$ is

$$e^{-Rt}k_m\,dt=\left(Re^{-Rt}dt\right)\frac{k_m}{R}.$$

It factorizes, so the choice of hop is independent of the wait, and two separate random numbers suffice. The algorithm stores the site type, the displacement $z$ and the clock, and repeats these steps:

1. List the hops from the present site and form the cumulative rates $C_m=k_1+\dots+k_m$; the last one is $R$.
2. Draw $U$ and advance the clock by $-\ln(1-U)/R$.
3. If the clock has passed the observation time, stop and record the present $z$. The pending hop is not made, because the vacancy still occupies its old site at the observation time.
4. Otherwise draw a second number $U'$, take the first hop with $C_m>U'R$, and update $z$ and the site type.

Every cycle before the last one moves the vacancy, which is the meaning of "rejection-free". If the field varies during a wait, $R$ depends on time, and the same survival equation gives the condition $\int R\,dt=-\ln(1-U)$ in place of step 2. The hop in step 4 must then be chosen with the rates at the moment of the hop, not with those at the start of the wait.

## One site type: rate sums suffice

Suppose first that every site offers the same hops, as on a simple cubic lattice. In $dt$ the displacement changes from $z$ to $z+d_m$ with probability $k_m\,dt$. Therefore

$$\frac{d\langle z\rangle}{dt}=\sum_m k_md_m\equiv v,$$

$$\frac{d\langle z^2\rangle}{dt}=\sum_m k_m\left\langle(z+d_m)^2-z^2\right\rangle=2v\langle z\rangle+\sum_m k_md_m^2.$$

Subtracting $d\langle z\rangle^2/dt=2v\langle z\rangle$ leaves $d\,\mathrm{Var}\,z/dt=\sum_m k_md_m^2$. Starting from $z=0$,

$$\langle z\rangle=t\sum_m k_md_m,\qquad \mathrm{Var}\,z=t\sum_m k_md_m^2,$$

at every $t$, not just at long times.

For unit hops on a simple cubic lattice with $k_0t=5$ and forward and backward rates $k_0e^{\pm1}$, the sums are $10\sinh1=11.752$ and $10\cosh1=15.431$. The simulation gave $11.747\pm0.012$ and $15.434\pm0.070$, where the uncertainties here and below are one standard error.

## Several site types: an extra term

The oxygen sites of cubic BaTiO$_3$ need more care. Each lies between two Ti ions, on a bond along $x$, $y$ or $z$, and has eight nearest oxygen neighbours. With lattice constant $a$, the hops change $z$ by $0$ or $\pm h$, where $h=a/2$. Call the $z$-bond sites type Z and the other two kinds together type P.

- From Z there are four hops up and four down, and all lead to P.
- From P there are two up and two down, leading to Z, and four level hops that stay within P.

Define

$$u=\frac{QFh}{2T},\qquad s=\sinh u,\qquad c=\cosh u,$$

so that the up, level and down rates are $k_0e^u$, $k_0$ and $k_0e^{-u}$. The total rate from Z to P is $4k_0(e^u+e^{-u})=8k_0c$, and from P to Z it is $4k_0c$. The probability $p_Z$ of being on a Z site obeys

$$\frac{dp_Z}{dt}=4k_0c(1-p_Z)-8k_0c\,p_Z=4k_0c-\gamma p_Z,\qquad \gamma=12k_0c.$$

The stationary value is $p_Z=1/3$ at any field, if all site energies are equal. A start on a randomly chosen oxygen site, with the three bond directions equally likely, has this value from the outset, and that start is assumed below. After any other start, the deviation of $p_Z$ from $1/3$ decays as $e^{-\gamma t}$.

**Velocity.** The drift is $v_Z=4k_0h(e^u-e^{-u})=8k_0hs$ on Z and $v_P=4k_0hs$ on P. Averaging over the occupations,

$$v=\tfrac13(8k_0hs)+\tfrac23(4k_0hs)=\tfrac{16}{3}k_0hs=\tfrac83k_0a\sinh u.$$

**Variance.** The argument for $\langle z^2\rangle$ now contains a drift that depends on the site:

$$\frac{d\,\mathrm{Var}\,z}{dt}=A+2\,\mathrm{Cov}(z,v_{\rm site}).$$

Here $A$ is the averaged sum of $kd^2$,

$$A=\tfrac13(8k_0h^2c)+\tfrac23(4k_0h^2c)=\tfrac{16}{3}k_0h^2c.$$

The covariance is new. Let $1_Z$ equal 1 on a Z site and 0 elsewhere, and let $q=\langle z1_Z\rangle-\langle z\rangle/3$ be its covariance with $z$. Since $v_{\rm site}=v_P+(v_Z-v_P)1_Z$,

$$\mathrm{Cov}(z,v_{\rm site})=(v_Z-v_P)q=4k_0hs\,q.$$

To find $q$, follow $\langle z1_Z\rangle$. It loses $8k_0c\langle z1_Z\rangle$ per unit time through hops out of Z. Hops into Z bring the new displacement $z\pm h$, so a vacancy at $z$ on P contributes

$$2k_0e^u(z+h)+2k_0e^{-u}(z-h)=4k_0cz+4k_0hs.$$

P has occupation $2/3$, and the part of $\langle z\rangle$ carried by P is $\langle z\rangle-\langle z1_Z\rangle$. Thus

$$\frac{d\langle z1_Z\rangle}{dt}=4k_0c\left(\langle z\rangle-\langle z1_Z\rangle\right)+\tfrac83k_0hs-8k_0c\langle z1_Z\rangle=-\gamma q+\tfrac83k_0hs.$$

Subtracting $v/3=\tfrac{16}{9}k_0hs$ gives

$$\frac{dq}{dt}=-\gamma q+\tfrac89k_0hs,\qquad q(0)=0,\qquad q=\frac{8k_0hs}{9\gamma}\left(1-e^{-\gamma t}\right).$$

Insert this in the variance equation, where $2\cdot4\cdot\tfrac89=\tfrac{64}{9}$, and integrate from zero:

$$\mathrm{Var}\,z=\tfrac{16}{3}k_0h^2c\,t+\tfrac{64}{9}(k_0hs)^2\left[\frac t\gamma-\frac{1-e^{-\gamma t}}{\gamma^2}\right].$$

For $\gamma t\gg1$ the second term grows at the rate $\tfrac{64}{9}k_0^2h^2s^2/(12k_0c)=\tfrac{16}{27}k_0h^2s^2/c$. The long-time variance rate is therefore

$$B=\tfrac{16}{3}k_0h^2\cosh u\left(1+\tfrac19\tanh^2u\right).$$

The extra term has a simple origin. In the stationary state, upward hops from Z and from P are equally frequent, since $\tfrac13\cdot4=\tfrac23\cdot2$. After an upward hop the vacancy is thus on Z with probability $1/2$ rather than $1/3$, and Z is the faster type. A vacancy that has just moved ahead therefore drifts forward faster than average, until its site type is forgotten after a time of order $1/\gamma$. The occupation of Z is also $1/2$ after a downward hop, where the faster drift forward reduces the variance, but upward hops are more frequent and their effect prevails.

At $u=1.5$ and $k_0t=1$, the first term alone gives a variance of $12.55h^2$ and the full formula $13.65h^2$. The simulation gave $(13.657\pm0.044)h^2$, which excludes the first term alone by about 25 standard errors. Its full distribution of displacements was also compared with a numerical solution of the master equation, and the chi-square $p$-value was 0.84, so no disagreement is visible.

## What the mean-wait option removes

Write each random wait as $E/R_i$, where $i$ is the site type and $E$ is exponential with mean 1 and variance 1. Let $X_n$ and $T_n$ be the displacement and the elapsed time after $n$ hops, and choose $n$ so that $T_n$ is near a long observation time $t$. The remaining interval $t-T_n$ is of order $\sqrt t$. In it the vacancy moves by $v(t-T_n)$, up to fluctuations of order $t^{1/4}$. To leading order, then,

$$\mathrm{Var}\,z(t)\simeq\mathrm{Var}(X_n-vT_n).$$

For a given sequence of sites and hops, $X_n$ is fixed, while $T_n$ has mean $\sum1/R_i$ and variance $\sum1/R_i^2$, because the waits are independent of the hop choices. Splitting the variance into these two sources,

$$\mathrm{Var}(X_n-vT_n)=\mathrm{Var}\left(X_n-v\sum\frac1{R_i}\right)+v^2\left\langle\sum\frac1{R_i^2}\right\rangle.$$

The first term is what mean waits give; the second is what they discard. During $t$ the vacancy leaves type $i$ about $\pi_iR_it$ times, where $\pi_i$ is the occupation. The discarded variance rate is therefore

$$L=v^2\sum_i\frac{\pi_i}{R_i}.$$

The long-time velocity survives, because the mean time spent per visit is unchanged. On a lattice with one site type, $L=v^2/R$. This agrees with a direct count: $Rt$ hops at fixed intervals have variance $Rt\left[\sum k_md_m^2/R-(v/R)^2\right]$. Recording $z$ after a fixed number of hops, instead of at a fixed time, loses the same amount there.

For the oxygen lattice $R_Z=8k_0c$ and $R_P=4k_0(1+c)$, so

$$L=\left(\tfrac{16}{3}k_0hs\right)^2\left[\frac{1}{24k_0c}+\frac{1}{6k_0(1+c)}\right].$$

**Weak field.** For $u\ll1$ the bracket tends to $1/(8k_0)$, so $L\simeq\tfrac{32}{9}k_0h^2u^2$. Relative to $B\simeq\tfrac{16}{3}k_0h^2$ this is

$$\frac LB\simeq\tfrac23u^2.$$

In the same limit $v\simeq\tfrac{16}{3}k_0hu=\tfrac83k_0h^2QF/T$. The diffusion coefficient is $D=B/2=\tfrac83k_0h^2$, so $v=DQF/T$, the Einstein relation.

**Strong field.** For $u\gg1$, $s\simeq c$ and the bracket tends to $5/(24k_0c)$, so

$$L\to\tfrac{256}{9}\cdot\tfrac{5}{24}k_0h^2c=\tfrac{160}{27}k_0h^2c,\qquad B\to\tfrac{16}{3}\cdot\tfrac{10}{9}k_0h^2c=\tfrac{160}{27}k_0h^2c.$$

The two are equal. Nearly every hop now goes up, so the order of hops carries no randomness to leading order, and the spread comes from the waits. Mean waits then discard the whole leading variance.

The opening numbers lie between these limits. At $u=1.5$, in units of $k_0h^2$, $B=13.69$ and the predicted rate with mean waits is $B-L=4.99$. The simulation, run to $k_0t=8$, gave 4.91. The 1.6% difference may contain both sampling scatter and end effects, which the long-time formula omits; the two were not separated.

The slight velocity deficit, 11.30 against 11.36, can be estimated. With mean waits, the elapsed part of the current wait has not yet produced any displacement. Averaged over observation times, this part is half a wait. The shortfall is about $\tfrac12v\sum_i\pi_i/R_i=0.38h$ in total. The observed one is $(11.356-11.303)\times8=0.42h$. Its sampling error is about $0.03h$. Fixed waits keep the copies partly in step, so at a given $t$ the shortfall oscillates about the half-wait value, strongly so when $R_Z\approx R_P$, as at weak field. It stays bounded, so its share of the mean displacement falls roughly as $1/t$.

## An oxygen vacancy in a BaTiO$_3$ film

The parameters are rough or round values for accelerated ageing of a thin film: $a=0.40$ nm, $Q=2$, $E_m=0.70$ eV, $\nu=10^{13}$ s$^{-1}$, a temperature of 420 K and a field of 0.5 MV/cm. The thermal energy is 0.03619 eV. The field is 0.05 V/nm, so the energy drop over $h=0.20$ nm is $2\times0.05\times0.20=0.020$ eV, and

$$u=\frac{0.020}{2\times0.03619}=0.276.$$

The zero-field rate is $k_0=3.98\times10^4$ s$^{-1}$, and a Z site has the total rate $R_Z=3.31\times10^5$ s$^{-1}$. A scheme that tested each of the $8\nu$ attempts per second would need $2.4\times10^8$ attempts per hop.

One cycle can be followed by hand. From a Z site, with $U=0.30$, the wait is $-\ln(0.70)/(3.31\times10^5\ \mathrm{s^{-1}})=1.08$ µs. With $U'=0.80$, the cumulative probabilities 0.7500 and 0.8413 bracket the draw, which selects the seventh hop in the list, $(0,\,0.20,\,-0.20)$ nm. This hop goes against the field, as a sizeable minority do at this $u$.

The velocity is

$$v=\tfrac{16}{3}(3.98\times10^4)(0.20)\sinh(0.276)=1.19\times10^4\ \mathrm{nm/s},$$

which corresponds to a mobility of $2.4\times10^{-9}$ cm$^2$/Vs. At this speed 100 nm takes 8.4 ms. After 200 µs, or about 65 hops, 100,000 independent copies gave:

- mean displacement: formula 2.3786 nm, simulation $2.3797\pm0.0042$ nm;
- variance: formula 1.779 nm$^2$, simulation $1.776\pm0.008$ nm$^2$.

The correlation term adds $\tanh^2u/9=0.8\%$ to the first term of the variance rate. That is under two standard errors, so this run does not resolve it; the run at $u=1.5$ does. Mean waits would lower the variance rate by 4.9%, close to the weak-field estimate $\tfrac23u^2=5.1\%$.

## How far the model is from a real film

The order of magnitude of $v$ rests mainly on the barrier. Raising it by 0.05 eV for every hop multiplies the rates by 0.25. Heating by 10 K multiplies the velocity by 1.53. At 358 K, a more usual temperature of use, it would be 0.041 times as large with the same barrier, but BaTiO$_3$ is then tetragonal and the cubic model is an extrapolation. The field is half of a rough breakdown field of 1 MV/cm.

The assumption under most strain is that of equal site energies. With a rough permittivity of 1000, the linear estimate of the field-induced polarization is 44 µC/cm$^2$. This exceeds the rough 25 µC/cm$^2$ of the ferroelectric crystal, so a linear response is doubtful at this field. The value 1000 is film-like; a bulk crystal just above its Curie point has a small-field permittivity several times larger. The lattice is probably polarized about as strongly as in the ferroelectric phase, so the cubic model, including a single barrier for all hops, is an extrapolation at 420 K too. Z and P sites may then differ in energy. Let Z lie higher by $\delta$, and put $x=e^{\delta/2T}$. If the saddle energy follows the mean of the two site energies, rates from Z to P gain a factor $x$ and the reverse rates a factor $1/x$. Balance gives $p_Z=1/(1+2x^2)$. Both directions carry equal flux, so $v=16k_0hs\,x\,p_Z$, and relative to $\delta=0$

$$\frac{v(\delta)}{v(0)}=\frac{3x}{1+2x^2}.$$

For $\delta=+0.05$ eV the ratio is 0.67, and for $-0.05$ eV it is 1.00. The near-equality in the second case is a coincidence of size: as $x$ decreases from 1, the ratio peaks at $x^2=1/2$ and has fallen back almost to 1 at $x=0.50$, the value for this $\delta$.

The following four effects are smaller on the same rough scales. Trapping at acceptor dopants or grain boundaries and space charge near the electrodes lie outside the model and can be larger than any of them. The lowest-order tunnelling correction raises the rates by about 5%, if $\nu$ is also taken as the frequency at the barrier top. If the moving oxygen ion bows away from the nearest Ti ion by 0.03 nm at the saddle, the velocity falls by 0.7%. Curvature of the barrier in a sinusoidal potential lowers the rates by 0.08%. A second vacancy 3 nm away adds a field of 0.6% of $F$ if the full permittivity of 1000 screens it, but 6% if the effective permittivity is only 100, because of the short distance or because the applied field saturates the polarization. The example therefore validates the sampling of given rates; it does not predict the lifetime of a device.

## Choosing the settings

**Clock rule.** Use random waits whenever a spread is wanted, such as a displacement variance or a distribution of arrival times. Mean waits suffice for a long-time velocity in a static field. On this lattice they also keep the long-time variance rate within 1% if $\tfrac23u^2<0.01$, that is $u<0.12$. With the other parameters of the example held fixed, this means fields below about 0.2 MV/cm.

**Starting site.** Choose among the three bond directions with equal probability if the site energies are equal. Otherwise discard an initial period of several relaxation times of the site occupations. The equal-energy value $1/\gamma$, 2 µs in the example, gives the scale.

**Number of copies.** For a nearly Gaussian displacement, the sample variance of $N$ copies has a relative standard error of $\sqrt{2/N}$. With $N=10^5$ this is 0.45%, or 0.008 nm$^2$ here, as observed. Resolving the 0.8% correlation term at three standard errors would take about $2\times(3/0.008)^2\approx2.8\times10^5$ copies.

**Reference value.** If all sites offer the same hops, compare the variance with $t\sum k_md_m^2$. With several site types, average this sum over the site occupations and add the contribution of the covariance between displacement and local drift, which vanishes here at zero field. The remaining figures are in the numerical output.

## Computed results

```
One site type, u=1.0, k0 t=5.0 (hop lengths)
 mean: exact 11.7520, KMC 11.7473 +- 0.0124
 variance: exact 15.431, KMC 15.434 +- 0.070
Oxygen lattice, u=1.5, k0 t=1.0, 200000 copies (units h)
 mean: exact 11.3562, KMC 11.3677 +- 0.0083
 variance: exact 13.648, KMC 13.657 +- 0.044
 variance without correlation term: 12.546
 histogram chi-square p-value: 0.842
Fixed waits, k0 t=8.0: velocity/(k0 h) 11.303, exact 11.356
 variance rate/(k0 h^2): KMC 4.912, formula 4.993
 correct variance rate/(k0 h^2), random waits: 13.688
Example: oxygen vacancy, rough BaTiO3 regime
 a = 0.40 nm, Q = 2 e, barrier = 0.70 eV
 attempt rate = 1.0e+13 1/s, T = 420 K, F = 0.5 MV/cm
 kB T = 0.03619 eV, u = 0.2763
 zero-field rate of one hop k0 = 3.9845e+04 1/s
 up, level, down rates = 5.2525e+04, 3.9845e+04, 3.0226e+04 1/s
 total rate: z-bond site 3.3100e+05, other sites 3.2488e+05 1/s
 attempts per hop in a rejecting scheme = 2.42e+08
Hops from a z-bond site: dx dy dz (nm), cumulative probability
 -0.20  0.00 -0.20  0.0913
 -0.20  0.00  0.20  0.2500
  0.20  0.00 -0.20  0.3413
  0.20  0.00  0.20  0.5000
  0.00 -0.20 -0.20  0.5913
  0.00 -0.20  0.20  0.7500
  0.00  0.20 -0.20  0.8413
  0.00  0.20  0.20  1.0000
 draws 0.30, 0.80: wait 1.0776 us, hop number 7
Velocity = 1.1893e+04 nm/s; mobility = 2.379e-09 cm2/Vs
Long-time variance rate = 8.8979e+03 nm2/s
Correlation share tanh^2(u)/9 = 0.807 %
Fixed waits would lower the variance rate by 4.86 %
Observation time 200 us, 100000 copies, 65.39 hops each
 mean: exact 2.3786, KMC 2.3797 +- 0.0042 nm
 variance: exact 1.7794, KMC 1.7761 +- 0.0080 nm2
Drift time through 100 nm = 8.408 ms
Neglected effects (rough input scales)
 linear polarization, permittivity 1000: 44.2 uC/cm2
 z-bond site 0.05 eV higher: velocity x 0.668
 z-bond site 0.05 eV lower: velocity x 1.001
 saddle bowed by 0.03 nm: velocity x 0.9931
 barrier curvature 2.89e-05 eV: rates x 0.99920
 barrier 0.05 eV higher: rates x 0.251
 tunnelling, lowest-order Wigner term: +5.4 % in rates
 heating by 10 K: velocity x 1.531
 use at 358 K, same barrier: velocity x 0.0414
 second vacancy at 3 nm: its field / F = 0.0064
 F / rough breakdown field of 1 MV/cm = 0.50
```
